Dear Marta,

When you sweep a tunnel junction through ferromagnetic resonance, its rectified voltage is a sum of a symmetric and an antisymmetric line. Their amplitude ratio gives the ratio of field-like to damping-like torque once you divide out a factor set by the ellipse of precession. The six problems below derive that factor and then apply it to a model cobalt free layer at a field close to Meff.

These are my premises. The free layer is a single macrospin with unit vector m. The axis z is the film normal, x points along the applied in-plane field H > 0, and y completes the right-handed set. There is no in-plane anisotropy, and Meff > 0 contains the demagnetising field less any perpendicular anisotropy field, so that

  Heff = H x − Meff m_z z.

The current is I(t) = I₀ cos ωt, with no dc part. The reference layer has a fixed in-plane direction p = (cos β, sin β, 0) with sin β ≠ 0. With γ > 0 and Gilbert damping α, the equation of motion is

  dm/dt = −γμ₀ m × Heff + α m × dm/dt + cos(ωt) [a_D m × (p × m) + a_F m × p].

The rates a_D (damping-like) and a_F (field-like) are real and proportional to I₀, which puts both torques in phase with the current.

PROBLEM 1. Which torque lies in the plane?

Linearise the equation of motion about m = x, and find the direction of each spin torque.

Solution. To first order, m = (1, m_y, m_z). The field term has the components

  (m × Heff)_y = (H + Meff) m_z,
  (m × Heff)_z = −H m_y,

and the damping term has

  (m × dm/dt)_y = −dm_z/dt,
  (m × dm/dt)_z = dm_y/dt.

The spin torques are already first order in the drive, so you evaluate them at m = x. There p × m = −sin β z, which gives

  m × (p × m) = sin β y,
  m × p = sin β z.

The damping-like torque therefore lies in the plane and the field-like torque points out of it. Call their amplitudes τ∥ = a_D sin β and τ⊥ = a_F sin β. The angle cancels in the ratio:

  τ⊥/τ∥ = a_F/a_D.

With the two rates

  ω₁ = γμ₀H,  ω₂ = γμ₀(H + Meff),

the linear equations are

  dm_y/dt = −ω₂ m_z − α dm_z/dt + τ∥ cos ωt,
  dm_z/dt = ω₁ m_y + α dm_y/dt + τ⊥ cos ωt.

PROBLEM 2. How far does m swing in the plane?

Find the complex amplitude Y of the steady in-plane motion, m_y = Re(Y e^(iωt)).

Solution. Write m_z = Re(Z e^(iωt)) as well. The two equations become

  iω Y + (ω₂ + iαω) Z = τ∥,
  −(ω₁ + iαω) Y + iω Z = τ⊥.

The determinant of this system is N + iG, with

  N = ω₁ω₂ − (1 + α²)ω²,
  G = αω(ω₁ + ω₂).

Eliminating Z gives

  Y = [iω τ∥ − (ω₂ + iαω) τ⊥] / (N + iG).

The numerator already shows the separation. Apart from the term with α, the in-plane torque enters with a factor i and the out-of-plane torque with a real factor. Their responses are a quarter period apart.

The same equations give the shape of the orbit. Without drive and damping, the first one reads iωY + ω₂Z = 0, and the frequency obeys ω² = ω₁ω₂. Hence

  |Y|/|Z| = ω₂/ω = √(ω₂/ω₁) = √(1 + Meff/H).

This is the ratio of the in-plane to the out-of-plane axis of the ellipse. It returns in Problem 4.

PROBLEM 3. What does the voltmeter read?

Let the junction resistance R depend on m·p alone. Find the dc voltage to second order in I₀.

Solution. To first order, m·p = cos β + m_y sin β. The component m_z drops out because p lies in the plane. The resistance change is δR = R₁ m_y, with

  R₁ = sin β dR/d(m·p)

taken at m = x. The motion m_y is proportional to I₀, so I δR is the second-order term, and its time average is

  V = ⟨I₀ cos ωt · R₁ Re(Y e^(iωt))⟩ = ½ I₀R₁ Re Y.

The part of the motion in phase with the current survives, and the quadrature part averages to zero. Multiplying the numerator of Y by N − iG and taking the real part gives

  V = ½ I₀R₁ [ω G (τ∥ − α τ⊥) − ω₂ N τ⊥] / (N² + G²).

At N = 0 the second term vanishes, and it changes sign there. The first term keeps its sign through the resonance.

PROBLEM 4. What are the line shapes in a field sweep?

Hold ω fixed and sweep H. To leading order in α, at a fixed ratio τ⊥/τ∥ with both torques nonzero, write V as a symmetric plus an antisymmetric line and find the ratio of their amplitudes.

Solution. To this order the resonance field H₀ satisfies

  ω² = (γμ₀)² H₀(H₀ + Meff).

Subtracting this from ω₁ω₂ gives

  N = (γμ₀)² (H − H₀)(H + H₀ + Meff).

Define the half width Δ and the scaled detuning x̂ by

  Δ = αω/(γμ₀),  x̂ = (H − H₀)/Δ.

The geometric mean of ω₁ and ω₂ does not exceed their arithmetic mean, so at resonance

  Δ/(2H₀ + Meff) = αω/(ω₁ + ω₂) ≤ α/2.

For α ≪ 1 and x̂ of order one, you may therefore set H = H₀ in every factor except H − H₀. This gives N = G x̂. The term α τ⊥ beside τ∥ is of higher order in α and drops as well. What remains is

  V = (S + A x̂)/(1 + x̂²),

with

  S = ½ I₀R₁ ω τ∥/G,
  A = −½ I₀R₁ ω₂ τ⊥/G.

The in-plane, damping-like torque gives the symmetric line. The out-of-plane, field-like torque gives the antisymmetric one. In the ratio, the current, the slope of the resistance and the damping all cancel:

  A/S = −(ω₂/ω) τ⊥/τ∥,

  |A/S| = |τ⊥/τ∥| √(1 + Meff/H₀).

The square root is the axis ratio of Problem 2. The minus sign belongs to a sweep in which x̂ grows with H. If you sweep the frequency at fixed field instead, N falls as ω rises, and the antisymmetric line is mirrored.

PROBLEM 5. How do you get the torque ratio from three readings?

You have subtracted any constant background and know H₀ and Δ. Find S, A and τ⊥/τ∥ from the voltages V₀ at H₀, V₊ at H₀ + Δ and V₋ at H₀ − Δ. Then find how an error in Meff enters at fixed H₀.

Solution. The three points are x̂ = 0, 1 and −1, so

  V₀ = S,  V₊ = (S + A)/2,  V₋ = (S − A)/2.

It follows that

  S = V₀,  A = V₊ − V₋,

and the sum V₊ + V₋ = V₀ tests whether your data have the assumed shape. With the ellipse factor P = √(1 + Meff/H₀), the torque ratio is

  τ⊥/τ∥ = −(V₊ − V₋)/(P V₀).

For the error, differentiate the logarithm of P:

  d ln P / d ln Meff = Meff / [2(H₀ + Meff)].

This tends to 1/2 for H₀ ≪ Meff and equals 1/4 at H₀ = Meff. Going from H₀ ≪ Meff to H₀ = Meff thus halves the relative error that Meff passes on to the torque ratio.

You can also avoid Meff altogether. The resonance condition gives ω₂/ω = ω/ω₁, so

  P = ω/(γμ₀H₀).

This form needs the drive frequency, the resonance field and γ.

PROBLEM 6. A model cobalt free layer with H₀ close to Meff

Take a model cobalt layer with an assumed μ₀Meff = 1.5 T, an assumed g-factor of 2 and an assumed damping α = 0.01. The reference layer stays fixed, as in the premises. The resonance is to lie at μ₀H₀ = 1.35 T. Made-up readings, with the background removed, are V₀ = 1.0 mV, V₊ = 0.2 mV and V₋ = 0.8 mV. Find the drive frequency, the half width, the ellipse factor and the torque ratio.

Solution. The field ratio is H₀/Meff = 0.900. With γ = gμB/ħ, the resonance condition gives the drive frequency

  f = (γ/2π) √[μ₀H₀ (μ₀H₀ + μ₀Meff)] = 54.9 GHz,

and the half width is

  μ₀Δ = αω/γ = 19.6 mT.

The outer readings add up to V₀, as the line shape requires. The amplitudes are

  S = 1.0 mV,
  A = V₊ − V₋ = −0.600 mV.

The ellipse factor is

  P = √(1 + Meff/H₀) = 1.45.

At H₀ = Meff it would be √2 = 1.41. The torque ratio follows as

  a_F/a_D = τ⊥/τ∥ = −A/(P S) = 0.413.

For these readings, the field-like torque of the model junction is 41.3 per cent of the damping-like torque and has the same sign in the convention above. If you took |A/S| = 0.600 itself for the torque ratio, you would overstate it by the factor P.

The approach to Meff lowers this factor without removing it. It is 3 at H₀ = Meff/8, 2 at H₀ = Meff/3 and √2 at H₀ = Meff, and it tends to 1 for H₀ ≫ Meff. At your field, a change of 1 per cent in Meff changes P by 0.263 per cent to first order.

One test remains, because Problem 4 kept the leading order in α. I put the torque ratio just found into the full Y of Problem 2, with every power of α retained, and computed Re Y at H₀ and H₀ ± Δ. The three-reading rule applied to those values returns 0.413, which agrees with the ratio put in to within 1 per cent. For this model layer, the readings at the centre and at the two half-width points therefore suffice to separate the torques at that accuracy.